\section*{Thin planar faults and the quadratic phonon relaxation rate}

A shear wave crosses 2500 thin faults placed at random in a model GaN crystal. At 0.25 THz the mean of $-\ln T$, with $T$ the transmitted fraction of the energy, is 0.26. At 0.50 THz it is 1.02. Doubling the frequency has multiplied the loss by 3.9, although the faults and their mean spacing are the same. The factor close to four comes from a single fault: a long wave barely notices a thin layer, and the amplitude it reflects is proportional to its wave number.

\section*{Setting and theorem}

Let $z$ be normal to the faults. A scalar displacement $u(z)e^{iqx-i\omega t}$, polarized along $y$ (a horizontally polarized shear wave), obeys
\begin{equation}
\rho\omega^2u+\frac{d}{dz}\left(\mu\frac{du}{dz}\right)-\nu q^2u=0 .
\label{wave}
\end{equation}
Here $\rho$ is the density, $\mu$ the stiffness for shear across the planes and $\nu$ that for shear within them. The same crystal, with constants $\rho_0,\mu_0,\nu_0$, lies on both sides of each fault. Define
\[
v^2=\mu_0/\rho_0,\qquad k_0=\omega/v,\qquad k_z=k_0c,\quad 0<c\le1 .
\]
In the host, (\ref{wave}) gives $\mu_0k_z^2=\rho_0\omega^2-\nu_0q^2$. Since $\rho_0\omega^2=\mu_0k_0^2$,
\begin{equation}
\nu_0q^2=\mu_0k_0^2(1-c^2).
\label{q}
\end{equation}
Normal incidence is $c=1$. If $\nu_0=\mu_0$, $c$ is the cosine of the angle of incidence; otherwise it is that cosine after rescaling $q$. The velocity of energy along $z$ is $\partial\omega/\partial k_z=v^2k_z/\omega=vc$.

The fault enters through three lengths, which vanish when there is no fault:
\[
m=\int\!\left(\frac{\rho}{\rho_0}-1\right)dz,\quad
g=\int\!\left(\frac{\nu}{\nu_0}-1\right)dz,\quad
s=\int\!\left(\frac{\mu_0}{\mu}-1\right)dz .
\]

\paragraph{Theorem.} Fix the fault profile and the direction $c$. As $k_0\to0$, the reflection probability of one fault is
\begin{equation}
R=\frac{k_0^2a^2}{4},\qquad
a(c)=\frac{m-g(1-c^2)}{c}-sc ,
\label{R}
\end{equation}
to leading order, provided $a\ne0$. Let identical faults have mean number $n$ per unit length and independent gaps, spread so widely that the phase $2k_z\times$gap is uniform modulo $2\pi$. Then, for small $R$, the reflection rate is
\begin{equation}
\Gamma=nvcR=\frac{nvc\,a^2}{4v^2}\,\omega^2 .
\label{rate}
\end{equation}
If phase memory is lost before localization sets in, the energy current along $z$ relaxes at the rate $2\Gamma$.

The contrast inside the fault need not be small. Apart from the two cases that follow, it is enough, though not always necessary, that $k_0$ times the fault thickness and $k_0$ times each of $|m|/c$, $|g|(1-c^2)/c$ and $|s|c$ be small. A small $k_0|a|$ alone is not enough, since large terms may cancel in $a$; near such a cancellation $k_0$ must be smaller still. Grazing waves need similar care: if $m$ and $g$ are small only because positive and negative parts cancel inside the fault, $k_0$ times the thickness must also be small compared with $c$.

\section*{One fault}

\paragraph{Lemma 1 (jumps).} Let $\sigma=\mu\,du/dz$, and continue the host waves on either side to the plane $z=0$ inside the fault. To leading order their values differ by
\begin{equation}
[u]=\frac{s}{\mu_0}\sigma,\qquad
[\sigma]=-\mu_0k_0^2h\,u,\qquad h=m-g(1-c^2).
\label{jumps}
\end{equation}

\emph{Proof.} Both $u$ and $\sigma$ are continuous, because the crystal does not tear and no layer of vanishing thickness can carry a finite net force. With (\ref{q}), equation (\ref{wave}) becomes
\[
\frac{du}{dz}=\frac{\sigma}{\mu},\qquad
\frac{d\sigma}{dz}=-\mu_0k_0^2\left[\frac{\rho}{\rho_0}-\frac{\nu}{\nu_0}(1-c^2)\right]u .
\]
In the host the two right-hand sides are $\sigma/\mu_0$ and $-\mu_0k_0^2[1-(1-c^2)]u$. Continuing the host waves to $z=0$ subtracts these from the integrals across the fault. What remains is
\[
\int\left(\frac1\mu-\frac1{\mu_0}\right)\sigma\,dz
\quad\text{and}\quad
-\mu_0k_0^2\int\left[\frac{\rho}{\rho_0}-1-\left(\frac{\nu}{\nu_0}-1\right)(1-c^2)\right]u\,dz .
\]
Taking $\sigma$ and $u$ constant across the fault gives (\ref{jumps}). For unit displacement, $\sigma$ is of order $\mu_0k_0$. Across the fault it changes by order $\mu_0k_0^2$, and $u$ changes by order $k_0$. The neglected terms are therefore of order $k_0^2$ in $[u]$ and $\mu_0k_0^3$ in $[\sigma]$, one power of $k_0$ beyond the terms kept. $\square$

\paragraph{Lemma 2 (reflection).} The reflected amplitude is $r=\tfrac i2k_0a+O(k_0^2)$.

\emph{Proof.} On the left take $e^{ik_zz}+re^{-ik_zz}$, on the right $te^{ik_zz}$. At $z=0$,
\[
[u]=t-1-r,\qquad [\sigma]=i\mu_0k_0c\,(t-1+r).
\]
By (\ref{jumps}), both $[u]$ and $[\sigma]/(\mu_0k_0)$ vanish as $k_0\to0$. Hence $t-1-r\to0$ and $t-1+r\to0$, so $t\to1$ and $r\to0$. It is then enough to insert the incident values $u=1$ and $\sigma=i\mu_0k_0c$ on the right of (\ref{jumps}):
\begin{align*}
t-1-r&=ik_0cs,\\
t-1+r&=-\frac{k_0h}{ic}=\frac{ik_0h}{c}.
\end{align*}
Subtracting the first line from the second gives $2r=ik_0(h/c-sc)=ik_0a$. $\square$

Squaring the modulus gives (\ref{R}). Extra mass and extra compliance enter with opposite signs: mass makes the stress jump, compliance makes the displacement jump, and the two reflected waves are in antiphase.

\paragraph{Remark (cancellation).} If $a=0$, the first term of $r$ is absent. Then $r$ generally starts at $k_0^2$ and $R$ at $\omega^4$. A mirror-symmetric fault reflects still less. To see this, place $z=0$ on the mirror plane and use the real even and odd solutions of (\ref{wave}). Their host parts on the right, continued to $z=0$, have ratios $E=\sigma/(\mu_0u)$ (even) and $F=\mu_0u/\sigma$ (odd). At fixed $c$ the equation contains $k_0^2$ alone, so $E$ and $F$ are even in $k_0$. Write each solution on the right as $e^{-ik_zz}+Se^{ik_zz}$. Then
\[
ik_z\frac{S_e-1}{S_e+1}=E,\qquad
\frac{S_o+1}{ik_z(S_o-1)}=F .
\]
With $X=-E/k_z$ and $Y=k_zF$ these give
\[
S_e=\frac{1+iX}{1-iX},\qquad S_o=-\frac{1+iY}{1-iY}.
\]
Half the sum of the two solutions has an incoming wave on one side only, so $r=(S_e+S_o)/2$ and $t=(S_e-S_o)/2$. Over the common denominator the numerators of $r$ and $t$ are $i(X-Y)$ and $1+XY$, hence
\[
\frac rt=\frac{i(X-Y)}{1+XY}.
\]
Both $X$ and $Y$ are odd in $k_0$, and so is $r/t$. When the linear term cancels, the next possible term is cubic, and $R$ generally starts at $\omega^6$.

Two numerical cases at normal incidence show the difference. A 0.5 nm layer with density $1.1\rho_0$, followed by a 0.5 nm layer with $\mu=\mu_0/1.1$, has $m=s$. Between $k_0=0.05$ and $0.10\ \mathrm{nm^{-1}}$ its reflection grows with exponent 3.998. Splitting the compliant layer into equal halves on either side of the dense one leaves $m$ and $s$ unchanged and gives 5.999.

\section*{Many faults}

\paragraph{Lemma 3 (independent gaps).} For $N$ faults with uniform gap phases,
\begin{equation}
\langle\ln T\rangle=N\ln(1-R).
\label{log}
\end{equation}

\emph{Proof.} Let part 1 be the faults already crossed and part 2 the next fault. Let $r_1'$ be the amplitude part 1 reflects to a wave arriving from the right, and $\phi=2k_z\times$gap. Each round trip in the gap contributes a factor $r_1'r_2e^{i\phi}$. Summing the geometric series and taking the modulus squared,
\[
T_{12}=\frac{T_1T_2}{|1-r_1'r_2e^{i\phi}|^2}.
\]
For $|w|<1$,
\[
\ln|1-we^{i\phi}|=-\mathrm{Re}\sum_{j\ge1}\frac{w^je^{ij\phi}}{j},
\]
and every term averages to zero over a uniform $\phi$. The new gap is independent of part 1, so $\langle\ln T_{12}\rangle=\langle\ln T_1\rangle+\ln T_2$. Energy conservation gives $T_2=1-R$, and induction gives (\ref{log}). $\square$

For small $R$ and $N=nL$, (\ref{log}) becomes $-\langle\ln T\rangle=nRL$. The loss per length is $nR$ and energy moves along $z$ at speed $vc$, so the loss per time is $nvcR$. This proves (\ref{rate}).

Regular spacing breaks the assumption, since $\phi$ is then fixed. At 0.50 THz and normal incidence, 400 periodic arrays of 2500 model GaN faults were computed, with gaps from 100 nm up to half a wavelength more. The median of $-\ln T$ is $4.2\times10^{-4}$, about the reflection of one fault; the largest value is 98.8, where the gap meets a Bragg condition. A single periodic array is thus either almost transparent or almost opaque, unlike a typical random one. The mean over a uniformly distributed common gap nevertheless still obeys (\ref{log}): $r_1'$ is then an analytic function of $e^{i\phi}$ inside the unit disc with $|r_1'|\le1$, so each logarithm in the proof again averages to zero. That mean comes mostly from the few arrays near a Bragg condition.

\paragraph{Lemma 4 (current).} If phases are forgotten, so that populations may be added, the current along $z$ relaxes at $2\Gamma$.

\emph{Proof.} Let $f_\pm$ be the populations moving along $\pm z$ with the same $c$. A reflection moves energy from one to the other:
\[
\frac{\partial f_\pm}{\partial t}\pm vc\frac{\partial f_\pm}{\partial z}=\mp\Gamma(f_+-f_-).
\]
Subtracting the two equations,
\[
\frac{\partial(f_+-f_-)}{\partial t}+vc\frac{\partial(f_++f_-)}{\partial z}=-2\Gamma(f_+-f_-).
\]
The current is $vc(f_+-f_-)$. The factor two arises because each reflection removes a forward mover and also adds a backward one. $\square$

In a steady state the last equation is a diffusion law with $D=v^2c^2/(2\Gamma)$, or $v/(2nR)$ at normal incidence. Discrete planes confirm the factor. Let $\Delta=f_+-f_-$ be the same in every gap $j$. The balance at a plane is
\begin{align*}
f_+^{j+1}&=(1-R)f_+^j+Rf_-^{j+1},\\
f_-^{j}&=(1-R)f_-^{j+1}+Rf_+^{j}.
\end{align*}
Subtracting $f_-^{j+1}$ from the first line gives $\Delta=(1-R)(f_+^j-f_-^{j+1})$. The total population in gap $j$ is $2f_+^j-\Delta$, and in gap $j+1$ it is $2f_-^{j+1}+\Delta$. The drop across the plane is therefore
\[
\frac{2\Delta}{1-R}-2\Delta=\frac{2R\Delta}{1-R}.
\]
Dividing the current $v\Delta$ by the gradient, $n$ times this drop, gives $D=v(1-R)/(2nR)$, which agrees for small $R$.

\paragraph{Remark (localization).} Without loss of phase memory, (\ref{log}) says that the typical transmission through flat parallel faults falls exponentially with $L$, whereas diffusion would give a fall as $1/L$. The waves are localized over a length of order $1/(nR)$. The current rate $2\Gamma$ therefore needs some other process that destroys phase memory within a shorter distance.

\section*{Averages over direction}

The theorem holds at fixed $c$. Averages include grazing waves, $c\to0$, for which $a$ may diverge. Put $A=m-g$ and $B=g-s$, so that $a=A/c+Bc$. In the rescaled coordinates the surface of constant frequency is a sphere, and modes are uniform in $c$.

\paragraph{Proposition.} If an isotropic background rate $\Gamma_0$ dominates, the faults add to the resistance along $z$ a rate that is purely quadratic in $\omega$:
\begin{equation}
\Gamma_{\rm tr}=\frac32nvk_0^2\left(\frac{A^2}{2}+\frac{AB}{2}+\frac{B^2}{6}\right).
\label{tr}
\end{equation}

\emph{Proof.} The conductivity along $z$ is proportional to
\[
3\int_0^1\frac{c^2\,dc}{\Gamma_0+2\Gamma}\approx\frac1{\Gamma_0}\left(1-\frac{\Gamma_{\rm tr}}{\Gamma_0}\right),\qquad
\Gamma_{\rm tr}=3\int_0^1c^2\,2\Gamma\,dc ,
\]
to first order in $n$. Inserting $\Gamma=nvck_0^2a^2/4$ gives
\[
\Gamma_{\rm tr}=\frac32nvk_0^2\int_0^1c\,(A+Bc^2)^2dc .
\]
The integrand is $A^2c+2ABc^3+B^2c^5$, whose integral is the bracket in (\ref{tr}). Law (\ref{R}) fails for $c$ of order $k_0|A|$, but the resulting correction to $\Gamma_{\rm tr}$ is only of order $k_0^4\ln(1/k_0)$, so (\ref{tr}) is the leading term. $\square$

The unweighted average of $\Gamma$ behaves differently when $A\ne0$. Near grazing the displacement jump is negligible, so $t=1+r$, while the stress jump must be taken with the true displacement $t$: $t-1+r=(ik_0A/c)t$. Eliminating the 1 gives $r=i(\kappa/c)t$ with $\kappa=k_0A/2$. With $|r|^2+|t|^2=1$, $R=\kappa^2/(c^2+\kappa^2)$, which stays below one. Then
\[
\int_0^1cR\,dc=\frac{\kappa^2}{2}\ln\left(1+\frac1{\kappa^2}\right)\approx\frac{k_0^2A^2}{4}\ln\frac{2}{k_0|A|},
\]
and the terms with $B$ add plain multiples of $k_0^2$. The average rate thus contains $\omega^2\ln(1/\omega)$.

With faults alone, the conductivity needs care in at least two cases. First, suppose that $\rho/\rho_0=\nu/\nu_0$ at every point of the fault, so that $A=0$, and that $B\ne0$. Equation (\ref{wave}) then contains $k_0$ and $c$ only through $k_z$, so $R\propto c^2$ and $\Gamma\propto c^3$ all the way to grazing. There $\int c^2dc/(2\Gamma)\propto\int dc/c$ diverges, and another scattering process must limit the current. If $A$ vanishes only in the integral, (\ref{R}) fails near grazing and this conclusion does not follow. Second, if $A$ and $B$ have opposite signs and $|A|\le|B|$, $a$ vanishes at $c^2=-A/B$, which is normal incidence when $|A|=|B|$. Near that direction the faults reflect very little, and (\ref{R}) alone cannot give the conductivity.

\section*{Faults in GaN}

Consider transverse phonons at 0.50 THz travelling along the $c$ axis at 300 K through basal stacking faults, $10^5$ per cm, or one per 100 nm on average. The material inputs are rough typical values, and the digits are kept only so that the arithmetic can be followed. The reflection depends on the square of a small difference between two stiffnesses: a host value of 100 or 110 GPa, instead of the 105 GPa used below, would make $R$ about a quarter or twice as large. A host value of 97 GPa would lower $R$ by more than a factor of 20, and at 95 GPa it would vanish. Published values of the wurtzite stiffness scatter over this range, so the fault rates below illustrate the law; even their order of magnitude is uncertain for real GaN. The fault is modelled as a slab one lattice constant thick, $d=0.5185$ nm, of unchanged density. Its shear stiffness is that of cubic GaN for planes normal to $[111]$, 95 GPa, against 105 GPa in the host. At normal incidence $m=0$ and
\begin{align*}
s&=0.5185\left(\frac{105}{95}-1\right)=0.0546\ \mathrm{nm},\\
k_0&=\frac{2\pi\times0.50\times10^{12}}{4154}\ \mathrm{m^{-1}}=0.756\ \mathrm{nm^{-1}},\\
R&=\frac{(0.756\times0.0546)^2}{4}=4.3\times10^{-4},\\
\Gamma&=10^7\times4154\times4.26\times10^{-4}=1.8\times10^7\ \mathrm{s^{-1}} .
\end{align*}
The current relaxes at $2\Gamma=3.5\times10^7\ \mathrm{s^{-1}}$. The length $1/(nR)$ is 235 µm, so if faults alone acted, a 10 µm path along $c$ crossing 100 of them would typically transmit $e^{-0.043}=0.96$. At 300 K the umklapp scattering estimated below removes more than this.

The exact slab reflects $4.02\times10^{-4}$; the law is 6\% above this. The reason is the finite thickness. The two faces reflect with opposite signs, so for weak contrast $r\propto1-e^{2ik'd}$ and $R\propto\sin^2(k'd)$, where $k'=k_0\sqrt{105/95}$ is the wave number in the slab. The law replaces the sine by its argument. Here $k'd=0.41$ and $(\sin k'd/k'd)^2=0.94$. At 1.00 THz the law is already 26\% above the slab. A chain of rigid bilayers with two weakened bonds gives $4.12\times10^{-4}$ at 0.50 THz, so in this simple model the discreteness of the lattice shifts the result by about 2\%.

The arrays of the opening used this slab and exponentially distributed gaps, with 4000 samples at each frequency. At 0.25 THz $-\langle\ln T\rangle=0.261\pm0.004$, against 0.2625 from (\ref{log}); at 0.50 THz it is $1.018\pm0.013$, against 1.006. The ratio 3.91 has a sampling uncertainty of about 0.08. It is compatible with the factor 4 of the law and with the 3.83 that (\ref{log}) gives for the finite slab.

The chosen fault density is roughly that of heavily faulted nonpolar films; good $c$-plane material has far fewer faults. In a nonpolar film the $c$ axis lies in the film plane, so these numbers concern transport along the film, not across it. At 300 K the assumption that fails most clearly is that faults act alone. A rough umklapp estimate,
\[
\Gamma_U=\frac{\hbar\gamma^2\omega^2T_{\rm K}}{Mv^2\theta}\,e^{-\theta/3T_{\rm K}},
\]
with temperature $T_{\rm K}=300$ K, mean atomic mass $M$, Gr\"uneisen parameter $\gamma=0.7$ and Debye temperature $\theta=600$ K, gives $1.1\times10^8\ \mathrm{s^{-1}}$. With umklapp and faults alone, the total current relaxation rate is about four times the fault part. Both rates vary as $\omega^2$, so within these models their ratio, 0.32, does not depend on frequency. Natural mass disorder adds only about $3\times10^5\ \mathrm{s^{-1}}$. The umklapp mean free path, 38 µm, is longer than the fault spacing and shorter than 235 µm, so on these rough estimates phase memory is lost before localization can develop. Normal three-phonon scattering is left out here. It conserves total momentum but removes energy and phase from a given mode, and for a low-frequency transverse phonon at 300 K it can be much faster than umklapp, so 38 µm is best read as an upper estimate of the phonon's free path.

Oblique phonons in GaN need more than the scalar model. The cubic slab has a trigonal stiffness of 42 GPa that couples the shear wave to other polarizations. At normal incidence its threefold axis forbids this coupling. At oblique incidence symmetry still forbids it for the horizontally polarized wave if the plane of incidence is a mirror plane of the slab. Even then the trigonal stiffness $\Delta$ enters: the normal stress becomes $\mu\,du/dz+iq\Delta u$, which replaces $\nu$ in the slab by $\nu-\Delta^2/\mu$, a reduction of about 19 GPa that changes $g$ and hence $R$. In other oblique directions the squared ratio of this stiffness to the 10 GPa change in shear stiffness is 18, a crude scale which suggests that conversion may exceed plain reflection. The power of frequency should survive. Through the trigonal stiffness, an incident strain of order $k_0$ adds a displacement jump of order $k_0$ and a stress jump of order $k_0^2$ in the other polarizations. A wave of unit displacement carries a stress of order $k_0$, so, as in Lemma 2, both jumps launch waves with amplitude proportional to $k_0$. The coefficient would change, however, and (\ref{tr}) should not be used for GaN with the scalar lengths alone. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Thin law, worst relative error at k0=0.001/nm: 1.0e-06
Exponent of R, ordinary fault: 2.000
Exponent of R, cancelled, asymmetric: 3.998
Exponent of R, cancelled, symmetric: 5.999
Transport average, exact/law: 1.0000
Log growth of plain average, exact/law: 1.0000
GaN inputs (rough):
Lattice constants a, c: 0.319, 0.5185 nm
Wurtzite C44: 105 GPa
Cubic C11, C12, C44: 290, 160, 155 GPa
Fault density: 1e+05 per cm
Mean fault spacing: 100 nm
Frequency: 0.50 THz
Temperature: 300 K
Debye temperature: 600 K
Grueneisen parameter: 0.7
GaN results:
Mass density: 6085 kg/m3
Shear wave speed along c: 4154 m/s
Wave number k0: 0.7563 1/nm
Wavelength: 8.31 nm
Fault shear stiffness: 95.0 GPa
Excess compliance length s: 0.0546 nm
k0 times slab thickness: 0.392
R from thin law: 4.260e-04
R from exact slab: 4.022e-04
R from discrete chain: 4.119e-04
0.125 THz: R law 2.662e-05, slab 2.653e-05
0.250 THz: R law 1.065e-04, slab 1.050e-04
0.500 THz: R law 4.260e-04, slab 4.022e-04
1.000 THz: R law 1.704e-03, slab 1.349e-03
Reflection rate: 1.769e+07 1/s
Current relaxation rate: 3.539e+07 1/s
Reflection length 1/(nR): 235 um
Film thickness: 10 um, faults: 100
Film transmission exp(-nRL): 0.9583
Diffusion from planes: 4.8736e+03 cm2/s
Diffusion v^2/(2 rate): 4.8757e+03 cm2/s
Random array: 2500 faults, 4000 samples
0.25 THz: -<ln T> 0.2606 +- 0.0038, -N ln(1-R) 0.2625
0.50 THz: -<ln T> 1.0181 +- 0.0128, -N ln(1-R) 1.0058
Ratio of the two random losses: 3.91
Periodic array, median -ln T: 4.22e-04
Periodic array, largest -ln T: 98.8
Neglected effects:
Umklapp rate (rough): 1.09e+08 1/s
Umklapp mean free path: 38 um
Fault current rate / umklapp rate: 0.32
Natural mass-disorder rate: 3.38e+05 1/s
Trigonal stiffness of cubic slab: 42.4 GPa
Oblique conversion/reflection scale: 18
\end{verbatim}
